# Edge and interior breakdown in a column model of gate oxide

## Problem

A thin gate oxide is divided into cubic cells of side \(a\). The cells form \(N\) vertical columns, each four cells high, that run from the channel to the gate. Electrical stress creates defects, and a cell is either sound or defective. The model has four rules.

- A column conducts when all four of its cells are defective. The first conducting column is the breakdown of the device.
- A cell in the interior of the gate is defective with probability \(p\), which grows with stress time.
- A fraction \(f\) of the columns lies at the gate edge. Each of the four cells of such a column is defective with probability \(3p\). The factor 3 stays constant in time, and \(3p<1\).
- Cells fail independently of each other, and defects in neighbouring columns do not join into a path.

Edges are said to dominate if more than half of first breakdowns, over many identical devices, occur in edge columns.

**(a)** Find the survival probability of the device.

**(b)** Find the probability that the first breakdown lies at an edge, at low defect density. Above which \(f\) do edges dominate?

**(c)** When does the low-density result fail, and in which direction?

**(d)** A transistor has \(a=1.0\) nm, an oxide 4.0 nm thick, gate length \(L=100\) nm and gate width 1000 nm. One row of edge columns runs along the source side and one along the drain side. Find the edge share of breakdowns, the defect density at which 63.2 percent of devices have failed, and the gate length below which edges dominate.

**(e)** Let \(p=(t/\tau)^\alpha\) with \(\alpha=0.35\). How do the edges change the lifetime and the Weibull slope?

## Hints

1. A column needs four independent events. What happens to a factor of 3 in each of them?
2. Write the survival probability as \(e^{-H}\). Then \(H\) is a sum over columns, and it splits into an edge part and an interior part.
3. "First breakdown at an edge" requires two things: an edge column fails now, and nothing has failed before.
4. For small \(q\), \(-\ln(1-q)=q+q^2/2+\dots\). Compare the first neglected term with the one that is kept.
5. For (e), plot \(\ln[-\ln(1-F)]\) against \(\ln t\), where \(F\) is the failed fraction.

## Solution

### (a) Survival

The four cells of a column are independent, so their probabilities multiply:

\[
q_i=p^4,\qquad q_e=(3p)^4=81\,p^4 .
\]

A threefold difference between cells has become an 81-fold difference between columns, because the factor enters once for each cell that must fail.

There are \(N_i=N(1-f)\) interior columns and \(N_e=Nf\) edge columns. The device survives if none of them conducts:

\[
S=(1-q_i)^{N_i}(1-q_e)^{N_e}=e^{-H_i-H_e},
\]
\[
H_i=-N_i\ln(1-p^4),\qquad H_e=-N_e\ln(1-81p^4).
\]

Both \(H_i\) and \(H_e\) are positive and grow with \(p\). They are the cumulative hazards of the two regions.

### (b) Where the first breakdown lies

Since \(p\) rises steadily with time, it can serve as the clock. The probability that no edge column has failed by \(p\) is \(S_e=e^{-H_e}\). The probability that the first edge failure occurs between \(p\) and \(p+dp\) is therefore

\[
-dS_e=e^{-H_e}\,dH_e .
\]

For this to be the first failure of the whole device, the interior must still be intact, which has the independent probability \(e^{-H_i}\). Multiplying and summing over all moments gives

\[
P_e=\int e^{-H_i-H_e}\,dH_e=\int S\,dH_e .
\]

At low density, \(81p^4\ll1\), each logarithm may be replaced by its first term:

\[
H_i\simeq N(1-f)\,p^4,\qquad H_e\simeq 81Nf\,p^4 .
\]

Both are proportional to the same variable \(x=p^4\). Put \(c_i=N(1-f)\) and \(c_e=81Nf\). If the device has almost surely failed before the low-density condition is lost, the upper limit of the integral may be moved to infinity:

\[
P_e\simeq\int_0^\infty c_e\,e^{-(c_i+c_e)x}\,dx=\frac{c_e}{c_i+c_e}
=\frac{81f}{1-f+81f}=\frac{81f}{1+80f}.
\]

The number of columns has cancelled, and so has the law by which \(p\) grows in time. The derivative \(dP_e/df=81/(1+80f)^2\) is positive, so a larger edge fraction always raises this share. Edges dominate when

\[
\frac{81f}{1+80f}>\frac12
\;\Longleftrightarrow\;162f>1+80f
\;\Longleftrightarrow\;f>\frac1{82}\simeq1.22\ \text{percent}.
\]

At the threshold there are 81 interior columns for each edge column, and each edge column is 81 times as likely to fail. The two regions then carry equal risk.

The same steps with \(n\) cells per column and a cell factor \(r\) replace 81 by \(r^n\), so the threshold becomes \(1/(1+r^n)\). For \(r=3\) it is 1/28, or 3.57 percent, for three layers and 1/244, or 0.41 percent, for five. At a fixed cell factor, a thicker oxide is more sensitive to its edges in this model.

The result can be tested by drawing a random failure moment for every cell and noting which column is completed first. With 4000 simulated devices per case, the statistical error of a share is about 0.8 percentage points or less.

| Edge columns | Formula | Simulation |
|---|---|---|
| 100 of 8200 | 50.0 % | 50.4 % |
| 100 of 5000 | 62.3 % | 62.9 % |
| 25 of 5000 | 28.9 % | 28.1 % |

The first case sits at the threshold, and the other two lie on either side of it.

### (c) Limits of the low-density result

Differentiating the full hazards with respect to \(p\) gives, per column,

\[
h_i=\frac{4p^3}{1-p^4},\qquad h_e=\frac{324p^3}{1-81p^4},\qquad
\frac{h_e}{h_i}=81\,\frac{1-p^4}{1-81p^4}\ge81 .
\]

The ratio is never below 81, so the full share lies above the formula and the threshold below 1/82. For \(N=100\,000\), integrating the full survival law puts the threshold at 1.2190 percent, against 1.2195 percent from the formula.

What matters is the size of \(81p^4\) when devices typically fail. Setting \(H_i+H_e=1\), which means \(S=e^{-1}\) and 63.2 percent failed, gives at leading order

\[
p^4=\frac1{N(1+80f)},\qquad 81p^4=\frac{81}{N(1+80f)} .
\]

The formula is therefore reliable when \(N(1+80f)\gg81\). A large device meets this condition because its weakest column fails while defects are still rare.

A very small device does not. Take one edge column and 81 interior columns, so that \(f=1/82\) and the formula predicts 50 percent. Here \(N(1+80f)=162\), and \(81p^4\) would be 0.5 at typical failure. With \(y=81p^4\), which runs from 0 to 1, the edge column has \(S_e=1-y\) and \(S_e\,dH_e=dy\). The integral can then be done in full:

\[
P_e=\int_0^1\Bigl(1-\frac{y}{81}\Bigr)^{81}dy
=\frac{81}{82}\left[1-\Bigl(\frac{80}{81}\Bigr)^{82}\right]\simeq0.631 .
\]

The simulation gives 63.6 percent. The edge column is certain to have failed by \(p=1/3\), while an interior column then has a failure probability of just 1/81. This saturation is what tips the balance towards the edge.

### (d) The transistor

The gate holds \(100\times1000=100\,000\) columns, of which \(2\times1000=2000\) are edge columns. Hence \(f=2.00\) percent, which is above the threshold, and

\[
P_e=\frac{81\times0.02}{1+80\times0.02}=\frac{1.62}{2.60}=0.623 .
\]

About 62 percent of first breakdowns fall on 2 percent of the columns. Integration of the full survival law gives the same value to the digits shown.

At 63.2 percent failure,

\[
p=\left[\frac1{100\,000\times2.60}\right]^{1/4}=0.0443 .
\]

One cell has the volume \(a^3=(10^{-7}\ \text{cm})^3=10^{-21}\ \text{cm}^3\), so the interior defect density is

\[
\frac{p}{a^3}=4.4\times10^{19}\ \text{cm}^{-3}.
\]

This counts one defect per defective cell. If defects are placed at random and a cell may hold several, then \(p=1-e^{-\rho a^3}\) and the density is \(\rho=4.5\times10^{19}\ \text{cm}^{-3}\). The edge column probability at this point is \(81p^4=3.1\times10^{-4}\), so the low-density condition is well satisfied. Without edge enhancement the same failed fraction would be reached at \(p=0.0562\).

With one edge row on each side, \(f=2a/L\). The condition \(f>1/82\) becomes

\[
L<164\,a=164\ \text{nm}.
\]

The gate width cancels, because edge and interior columns both grow in proportion to it. This length is a property of the column model with a factor of 3, four layers and an enhanced strip one cell wide. It is not a general design limit.

### (e) Lifetime and slope

The failed fraction is \(F=1-S\). At low density \(-\ln(1-F)=N(1+80f)\,p^4\). Inserting \(p=(t/\tau)^\alpha\) and taking the logarithm gives

\[
\ln[-\ln(1-F)]=\ln[N(1+80f)]+4\alpha\ln(t/\tau).
\]

This is a straight line in \(\ln t\) with Weibull slope \(4\alpha=1.40\). The edges shift the line but do not tilt it, since both kinds of column need four defects. Within this model and at low density, the slope therefore cannot reveal whether edges or interior caused the failures. The location of the breakdowns can, and so can the way lifetime changes with gate length.

The 63.2 percent lifetime follows from setting the left side to zero:

\[
t_{63}=\tau\,[N(1+80f)]^{-1/(4\alpha)} .
\]

Compare this with a gate of the same size, \(\tau\) and \(\alpha\), but with ordinary cells at its edges:

\[
\frac{t_{63}(\text{with edges})}{t_{63}(\text{without})}
=(1+80f)^{-1/(4\alpha)}=2.60^{-1/1.40}=0.505 .
\]

The enhanced edges halve the lifetime.

### The model beside a real device

The example has the form of a silicon transistor with an SiO2 gate oxide. A cell size near 1 nm and a growth exponent of a few tenths are rough typical choices for percolation models of thin oxides. The factor of 3 is an assumption, not a material constant. An oxide of 4 nm is thick for a 100 nm logic transistor. It suits devices for higher voltages, whose gates are usually longer, and above 164 nm the model assigns most breakdowns to the interior.

Several assumptions can change the answer for this gate. In each case below, everything else is held fixed.

- **Conduction across a gap.** Suppose electrons tunnel across one sound cell well enough that three defects out of four suffice. The column ratio then drops from about \(3^4\) to about \(3^3\), and the edge share falls to 35 percent.
- **Temperature.** Suppose the factor of 3 was found at 398 K, the device is used at 358 K, and the apparent activation energies of the edge and interior defect probabilities differ by 0.05 eV. If the edge energy is the lower one, cooling raises the factor to 3.53 and the share to 76 percent. If it is the higher one, the factor falls to 2.55 and the share to 46 percent. The fourth power makes a modest uncertainty in the cell factor decisive.
- **Isolation ends.** If the two short ends of the gate are enhanced as well, the share rises slightly, to 64.5 percent.

Two further assumptions, equal thickness and strictly vertical paths, matter more. They are the subject of the variations.

## Variation 1: a thicker oxide at the edge

*The edge columns have five cells instead of four, as may happen when the gate edge is reoxidized. Each edge cell still has probability \(3p\). Do edges dominate in the transistor of part (d)?*

An edge column now fails with probability \((3p)^5=243p^5\). At low density,

\[
H_i\simeq98\,000\,p^4,\qquad H_e\simeq2000\times243\,p^5=486\,000\,p^5 .
\]

The powers differ, so the balance changes with time. The ratio of the two failure rates at a given moment is

\[
\frac{dH_e/dp}{dH_i/dp}=\frac{5\times486\,000\,p^4}{4\times98\,000\,p^3}\simeq6.2\,p .
\]

Edges would lead for \(p>0.16\). By then \(H_i\) alone is 60 or more, so practically every device has already failed. Near \(p=0.05\), where failures are common, the ratio is about 0.31, which corresponds to an edge share of about 24 percent at that moment. Integration over all moments gives 22.8 percent.

Edges no longer dominate. One extra cell multiplies the edge column probability by \(3p\), a small number at low density. At \(p=0.05\) an edge column is still about 12 times as likely to have failed as an interior column, but no longer 81 times. With only 2 percent of the columns at the edge, this smaller lead is not enough to dominate.

## Variation 2: paths that may step sideways

*A defective cell now connects to any of the nine nearest cells in the next layer: the one directly above and its eight neighbours. Links within a layer are ignored. A breakdown counts as an edge breakdown if its path contains at least one edge cell. What is the edge share for a gate 100 rows long?*

At leading order, the chance of breakdown through a set of paths is the sum of their probabilities. Each path has four cells, so it contributes \(p^4\) times a factor of 3 for each edge cell. Steps along the gate width give \(3^3=27\) choices for every path, far from the ends of the gate. This factor is common to all paths and cancels in the share.

What remains is the row number \(x=0,1,2,\dots\), counted from one edge. Let \(w=3\) for an edge row and \(w=1\) otherwise, and let \(v_k(x)\) be the summed weight of paths that reach row \(x\) in layer \(k\). Then \(v_1(x)=w(x)\), and

\[
v_{k+1}(x)=w(x)\,[v_k(x-1)+v_k(x)+v_k(x+1)],
\]

with \(v_k=0\) outside the gate. Starting from one edge,

\[
\begin{aligned}
v_1&=3,\;1,\;1,\;1,\;1,\dots\\
v_2&=12,\;5,\;3,\;3,\;3,\dots\\
v_3&=51,\;20,\;11,\;9,\;9,\dots\\
v_4&=213,\;82,\;40,\;29,\;27,\dots
\end{aligned}
\]

For paths that avoid the edge row, set \(w(0)=0\). The last line then becomes \(0,13,22,26,27,\dots\). In both cases the four rows nearest each edge differ from the interior value 27, and the other 92 rows do not. The sums over 100 rows are

\[
\begin{aligned}
\text{all paths:}&\quad 2(213+82+40+29)+92\times27=3212,\\
\text{avoiding edges:}&\quad 2(0+13+22+26)+92\times27=2606 .
\end{aligned}
\]

The edge share is \((3212-2606)/3212=18.9\) percent, against 62 percent for vertical columns. The reason can be read from the counting. In the \(x\) direction, one path stays in a given edge row throughout, with weight 81. An interior row has 27 paths of weight 1 ending in it. The advantage of the pure edge path has shrunk from 81 to 3, and mixed paths do not make up the loss.

For a gate of \(M\ge8\) rows, the edge paths keep the weight 606, while the others have \(122+27(M-8)=27M-94\). Edges dominate if \(606>27M-94\), or \(M<25.9\). With 1 nm cells, this leading-order count puts the longest such gate at 25 nm, instead of 164 nm. At 25 nm the counted share is only 51 percent, so a small correction to the count moves this limit. Simulated gates 1000 cells wide give a share of about 49 percent at 25 nm and about 52 percent at 23 nm, each within 0.5 points, which lowers the limit to about 24 nm.

A simulation of 2000 gates, each 100 by 100 cells with the two ends of the gate width joined to each other, gives an edge share of 15.8 percent. If the last defect completes an edge path and an interior path at once, it is counted as half an edge breakdown. This lies below the leading-order count by more than the statistical error of about 0.8 points, so that count is only approximate for the simulated gate. This sample lies on the low side: 15,000 gates of the same size give 17.1 percent, within 0.3 points, and gates 1000 cells wide give about 18 percent, within 0.7 points. Both values lie far below one half.

The threshold of 1/82 thus belongs to vertical columns of equal height. The numerical output below lists the main computed values.

## Computed results

```
cell size: 1.0 nm; oxide thickness: 4.0 nm
gate length: 100 nm; width: 1000 nm
columns: 100000; edge columns: 2000
edge fraction f: 2.00 percent
edge/interior column probability ratio: 81
threshold f, low-density formula: 1.2195 percent
threshold f, exact law, 3 layers: 3.5710 percent
threshold f, exact law, 4 layers: 1.2190 percent
threshold f, exact law, 5 layers: 0.4093 percent
threshold gate length: 164 nm
edge share, formula: 62.31 percent
edge share, exact law: 62.31 percent
simulated edge shares, 4000 devices each:
  100 of 8200 columns at edge: 50.4 percent
  100 of 5000 columns at edge: 62.9 percent
  25 of 5000 columns at edge: 28.1 percent
  1 of 82 columns at edge: 63.6 percent
exact share, 1 of 82 columns: 63.1 percent
interior p at 63.2 percent failure: 0.04428
same without edge enhancement: 0.05623
interior defect density: 4.43e+19 cm^-3
edge column probability there: 3.12e-04
column hazard ratio there: 81.025
defect growth exponent alpha: 0.35
Weibull slope from exact law: 1.4000
life with edges / life without: 0.5053
neglected effects, edge share in the example device:
  diagonal links, path count: 18.9 percent
  diagonal links, simulation (width 100 cells): 15.8 percent
  longest edge-dominated gate with diagonal links: 25 nm
  edge oxide one cell thicker: 22.8 percent
  three defects of four suffice: 35.0 percent
  isolation ends enhanced too: 64.5 percent
test and use temperature: 398 K, 358 K
activation energy difference: 0.05 eV
  edge energy lower: factor 3.53, share 76.0 percent, threshold 0.64 percent
  edge energy higher: factor 2.55, share 46.3 percent, threshold 2.31 percent
```
